# Hydrogen stretch of a silicon vacancy holding one H and one D: verification in Python

```python
# Result under test: two equivalent Si-H stretches, V = k(x1^2+x2^2)/2 + kc*x1*x2,
# have HH lines a > b. With r = mu_H/mu_D, nu0^2 = (a^2+b^2)/2 and
# beta = |kc|/k = (a^2-b^2)/(a^2+b^2), the HD centre has the lines
# nu^2 = nu0^2/2 * [1+r +- sqrt((1-r)^2 + 4 r beta^2)]; plus is the H stretch.
# Wavenumbers are in cm^-1, masses in u, lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import fsolve

low, high = 2122.0, 2145.0
u = const.atomic_mass
mass_H = (const.m_p + const.m_e) / u
mass_D = (const.physical_constants["deuteron mass"][0] + const.m_e) / u
mass_Si = {28: 27.977, 29: 28.976, 30: 29.974}


def reduced(m, M=mass_Si[28]):
    return m * M / (m + M)


mu_H, mu_D = reduced(mass_H), reduced(mass_D)
r = mu_H / mu_D


def closed_form(b, a, ratio):
    mean_square = (a**2 + b**2) / 2
    beta = (a**2 - b**2) / (a**2 + b**2)
    root = np.sqrt((1 - ratio)**2 + 4 * ratio * beta**2)
    return np.sqrt(mean_square / 2 * (1 + ratio + np.array([-root, root])))


nu0 = np.sqrt((low**2 + high**2) / 2)
beta = (high**2 - low**2) / (high**2 + low**2)
line_D, line_H = closed_form(low, high, r)
to_omega = 2 * np.pi * const.c * 100
k_SI = mu_H * u * (to_omega * nu0)**2
kc_SI = beta * k_SI

# Direct normal modes from the SI stiffness and mass matrices


def modes_SI(m1, m2, coupling):
    stiffness = np.array([[k_SI, coupling], [coupling, k_SI]])
    values, vectors = eigh(stiffness / u, np.diag([m1, m2]))
    return np.sqrt(values) / to_omega, vectors


for sign in (1, -1):
    assert np.allclose(modes_SI(mu_H, mu_H, sign * kc_SI)[0], [low, high], atol=1e-6)
    hd, vectors = modes_SI(mu_H, mu_D, sign * kc_SI)
    assert np.allclose(hd, [line_D, line_H], atol=1e-6)
assert np.isclose(np.sum(hd**2), (1 + r) * nu0**2, rtol=1e-10)
assert np.isclose(np.prod(hd**2), r * low**2 * high**2, rtol=1e-10)
share_D = mu_D * vectors[1, 1]**2
assert np.isclose(share_D, r * beta**2 / (1 - r)**2, rtol=0.01)
weak_H = nu0 * (1 + r * beta**2 / (2 * (1 - r)))
assert abs(weak_H - hd[1]) < 1e-3

# Unequal bonds: part of the HH splitting comes from a local detuning
detuning = 10.0
half_square = (high**2 - low**2) / 2
delta = nu0 * detuning
mix = np.sqrt(half_square**2 - delta**2)
unequal = np.array([[nu0**2 - delta, mix], [mix, nu0**2 + delta]])
assert np.allclose(np.sqrt(np.linalg.eigvalsh(unequal)), [low, high], atol=1e-6)
unequal_lines = []
for scale in ([1, np.sqrt(r)], [np.sqrt(r), 1]):
    matrix = unequal * np.outer(scale, scale)
    unequal_lines.append(np.sqrt(np.linalg.eigvalsh(matrix)[-1]))
assert abs(unequal_lines[1] - unequal_lines[0] - detuning) < 0.1

# Four moving masses H, Si, Si, H; silicon is tied to a lattice
lattice_nu = 500.0


def lattice_modes(p, m1, m2):
    k, kc = p[0] * mu_H * nu0**2, p[1] * beta * mu_H * nu0**2
    M = mass_Si[28]
    kb = M * lattice_nu**2
    kl = 0.3 * kb
    K = np.array([[k, -k, 0, kc], [-k, k + kb, kl, 0],
                  [0, kl, k + kb, -k], [kc, 0, -k, k]])
    return np.sqrt(eigh(K, np.diag([m1, M, M, m2]), eigvals_only=True))


p_lattice, _, ok, message = fsolve(
    lambda p: lattice_modes(p, mass_H, mass_H)[-2:] - [low, high],
    [1.0, 1.0], full_output=True)
assert ok == 1, message
assert np.allclose(lattice_modes(p_lattice, mass_H, mass_H)[-2:], [low, high], atol=1e-4)
lattice_shift = lattice_modes(p_lattice, mass_H, mass_D)[-1] - line_H
assert abs(lattice_shift) < 0.05

# Quantum levels of two bonds on a grid, with coupling K*g(x1)*g(x2)
joule_per_wn = const.h * const.c * 100
kin = const.hbar**2 / (2 * u) / joule_per_wn / 1e-18
k_wn = k_SI * 1e-18 / joule_per_wn
kc_wn = kc_SI * 1e-18 / joule_per_wn
anharm = 35.0
morse_a = np.sqrt(anharm * mu_H / kin)


def bond(mass, stiffness, a, rho, n, step):
    x = np.arange(-0.13, 0.21, step)
    d = np.subtract.outer(np.arange(x.size), np.arange(x.size))
    safe = np.where(d == 0, 1, d)
    T = np.where(d == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (np.abs(d) % 2)) / safe**2)
    if a == 0:
        V = stiffness * x**2 / 2
    else:
        V = stiffness / (2 * a**2) * (1 - np.exp(-a * x))**2
    E, vec = np.linalg.eigh(kin / mass / step**2 * T + np.diag(V))
    g = x if rho is None else rho * (np.exp(x / rho) - 1)
    vec = vec[:, :n]
    return E[:n], vec.T @ (g[:, None] * vec)


def pair(one, two, K):
    n = len(one[0])
    H = np.diag(np.add.outer(one[0], two[0]).ravel()) + K * np.kron(one[1], two[1])
    E, vec = np.linalg.eigh(H)
    first_excited = np.argmax(vec[n]**2)
    return E - E[0], E[first_excited] - E[0]


def quantum_HD(a, rho, sign=1, n=12, step=0.003):
    def levels(p):
        b = bond(mu_H, p[0] * k_wn, a, rho, n, step)
        return pair(b, b, sign * p[1] * kc_wn)[0][1:3]
    p, _, flag, text = fsolve(lambda q: levels(q) - [low, high],
                              [1.0, 1.0], full_output=True)
    assert np.allclose(levels(p), [low, high], atol=1e-4), text
    K = sign * p[1] * kc_wn
    H = bond(mu_H, p[0] * k_wn, a, rho, n, step)
    D = bond(mu_D, p[0] * k_wn, a, rho, n, step)
    nu_H = pair(H, D, K)[1]
    nu_D = pair(D, H, K)[1]
    first_order = K * (H[1][1, 1] - H[1][0, 0]) * (D[1][0, 0] - H[1][0, 0])
    return nu_H, nu_D, first_order, H, K


harmonic_quantum = quantum_HD(0, None)
assert abs(harmonic_quantum[0] - line_H) < 0.01
assert abs(harmonic_quantum[1] - line_D) < 0.01
plus = quantum_HD(morse_a, None, 1)
minus = quantum_HD(morse_a, None, -1)
odd_part = (plus[0] - minus[0]) / 2
odd_first = (plus[2] - minus[2]) / 2
assert np.isclose(odd_part, odd_first, rtol=0.15)
assert plus[0] < line_H < minus[0]

# Exponential H-H repulsion; the neighbour's bend uses the same coupling function.
# Stretch and bend shifts are computed separately and summed. The sum leaves out
# mixing with the D stretch plus one D bend quantum, which lies about 10 cm^-1
# below the H stretch for this bend and pushes the H line up.
bend_nu = 800.0
repulsion = []
for rho in (0.03, 0.04, 0.05):
    nu_H, nu_D, first, H, K = quantum_HD(morse_a, rho)
    k_bend = k_wn * (bend_nu / nu0)**2
    with_bend = [pair(H, bond(m, k_bend, 0, rho, 12, 0.003), K)[1]
                 for m in (mu_H, mu_D)]
    stretch_shift = nu_H - line_H
    bend_shift = with_bend[1] - with_bend[0]
    total = stretch_shift + bend_shift
    assert stretch_shift < 0 and bend_shift < 0
    assert abs(total) < (high - low) / 8
    repulsion.append((rho, stretch_shift, bend_shift, line_H + total, nu_D))
reference = quantum_HD(morse_a, 0.04)[0]
basis_shift = quantum_HD(morse_a, 0.04, n=9)[0] - reference
grid_shift = quantum_HD(morse_a, 0.04, step=0.002)[0] - reference
assert abs(basis_shift) < 0.02 and abs(grid_shift) < 0.02

rounding = max(abs(closed_form(low + i, high + j, r)[1] - line_H)
               for i in (-0.5, 0.5) for j in (-0.5, 0.5))


def occupation(nu, T):
    return 1 / np.expm1(joule_per_wn * nu / (const.k * T))


print(f"HH lines, input: {low:.0f} and {high:.0f} cm^-1")
print(f"masses H, D, 28Si: {mass_H:.5f}, {mass_D:.5f}, {mass_Si[28]:.3f} u")
print(f"reduced masses SiH, SiD: {mu_H:.5f}, {mu_D:.5f} u")
print(f"reduced-mass ratio r: {r:.5f}")
print(f"uncoupled H stretch nu0: {nu0:.3f} cm^-1")
print(f"arithmetic mean of HH lines: {(low + high) / 2:.3f} cm^-1")
print(f"bond force constant k: {k_SI:.2f} N/m")
print(f"coupling force constant |k'|: {kc_SI:.3f} N/m")
print(f"relative coupling beta: {beta:.6f}")
print(f"coupling lambda, half splitting: {(high - low) / 2:.2f} cm^-1")
print(f"beta*nu0/2: {beta * nu0 / 2:.4f} cm^-1")
print(f"HD centre, H stretch: {line_H:.3f} cm^-1")
print(f"H stretch as energy: {line_H * joule_per_wn / const.e * 1000:.2f} meV")
print(f"weak-coupling H stretch: {weak_H:.3f} cm^-1")
print(f"upward push by coupling to D: {line_H - nu0:.3f} cm^-1")
print(f"HD centre, harmonic D stretch: {line_D:.2f} cm^-1")
print(f"D share of H mode: {share_D:.2e}")
print(f"unequal bonds, chosen detuning: {detuning:.1f} cm^-1")
print(f"unequal bonds, two H lines: {unequal_lines[0]:.2f}, {unequal_lines[1]:.2f} cm^-1")
print(f"largest effect of input rounding (0.5 each): {rounding:.2f} cm^-1")
for A in (29, 30):
    shift = line_H * (np.sqrt(mu_H / reduced(mass_H, mass_Si[A])) - 1)
    print(f"H line shift, free Si-H pair, 28Si to {A}Si: {shift:.2f} cm^-1")
print(f"lattice frequency, rough input: {lattice_nu:.0f} cm^-1")
print(f"H line shift by lattice motion, chosen Si-Si coupling: {lattice_shift:.4f} cm^-1")
print(f"Morse anharmonicity, rough input: {anharm:.0f} cm^-1")
print(f"Morse, linear coupling k'>0, H line: {plus[0]:.3f} cm^-1")
print(f"Morse, linear coupling k'<0, H line: {minus[0]:.3f} cm^-1")
print(f"sign-dependent part, diagonalized: {odd_part:.3f} cm^-1")
print(f"sign-dependent part, first order: {odd_first:.3f} cm^-1")
print(f"Morse, linear coupling k'>0, D line: {plus[1]:.2f} cm^-1")
print(f"neighbour bend, rough input: {bend_nu:.0f} cm^-1")
for rho, s, b, total_line, nu_D in repulsion:
    print(f"range {rho:.2f} nm: stretch shift {s:.2f}, bend shift {b:.2f} cm^-1")
    print(f"range {rho:.2f} nm: H line, separate shifts summed {total_line:.2f} cm^-1")
print(f"basis shift, 12 to 9 states per bond: {basis_shift:.1e} cm^-1")
print(f"grid shift, step 0.003 to 0.002 nm: {grid_shift:.1e} cm^-1")
for T in (10, 300):
    print(f"occupation of 500 cm^-1 lattice mode at {T} K: {occupation(lattice_nu, T):.1e}")
print(f"occupation of H stretch at 300 K: {occupation(line_H, 300):.1e}")
print("PASS")
```

Output:

```
HH lines, input: 2122 and 2145 cm^-1
masses H, D, 28Si: 1.00783, 2.01410, 27.977 u
reduced masses SiH, SiD: 0.97278, 1.87884 u
reduced-mass ratio r: 0.51776
uncoupled H stretch nu0: 2133.531 cm^-1
arithmetic mean of HH lines: 2133.500 cm^-1
bond force constant k: 260.89 N/m
coupling force constant |k'|: 2.812 N/m
relative coupling beta: 0.010780
coupling lambda, half splitting: 11.50 cm^-1
beta*nu0/2: 11.4998 cm^-1
HD centre, H stretch: 2133.664 cm^-1
H stretch as energy: 264.54 meV
weak-coupling H stretch: 2133.664 cm^-1
upward push by coupling to D: 0.133 cm^-1
HD centre, harmonic D stretch: 1535.00 cm^-1
D share of H mode: 2.59e-04
unequal bonds, chosen detuning: 10.0 cm^-1
unequal bonds, two H lines: 2128.63, 2138.63 cm^-1
largest effect of input rounding (0.5 each): 0.50 cm^-1
H line shift, free Si-H pair, 28Si to 29Si: -1.28 cm^-1
H line shift, free Si-H pair, 28Si to 30Si: -2.47 cm^-1
lattice frequency, rough input: 500 cm^-1
H line shift by lattice motion, chosen Si-Si coupling: 0.0069 cm^-1
Morse anharmonicity, rough input: 35 cm^-1
Morse, linear coupling k'>0, H line: 2133.427 cm^-1
Morse, linear coupling k'<0, H line: 2133.908 cm^-1
sign-dependent part, diagonalized: -0.240 cm^-1
sign-dependent part, first order: -0.240 cm^-1
Morse, linear coupling k'>0, D line: 1549.12 cm^-1
neighbour bend, rough input: 800 cm^-1
range 0.03 nm: stretch shift -0.76, bend shift -0.95 cm^-1
range 0.03 nm: H line, separate shifts summed 2131.95 cm^-1
range 0.04 nm: stretch shift -0.60, bend shift -0.66 cm^-1
range 0.04 nm: H line, separate shifts summed 2132.40 cm^-1
range 0.05 nm: stretch shift -0.52, bend shift -0.51 cm^-1
range 0.05 nm: H line, separate shifts summed 2132.64 cm^-1
basis shift, 12 to 9 states per bond: 9.8e-11 cm^-1
grid shift, step 0.003 to 0.002 nm: 9.8e-11 cm^-1
occupation of 500 cm^-1 lattice mode at 10 K: 5.7e-32
occupation of 500 cm^-1 lattice mode at 300 K: 1.0e-01
occupation of H stretch at 300 K: 3.6e-05
PASS
```
